# Why cold photoemission can misread a Schottky barrier

**Question**

I am measuring the Schottky barrier of a thin metal overlayer on n-type GaAs by photoemission. I get the position of the valence-band edge at the interface from a core level, refer it to the Fermi level of the grounded sample holder, and subtract from the gap. At room temperature I find one barrier; at 80 K I find a much smaller one, as if the bands were almost flat. I expected the cold measurement to be the more reliable, since the levels are sharper and thermal excitation is frozen out. Attenuating the beam tenfold moves the levels by less than 20 meV, so I concluded that the light does not disturb the sample. Does the pinning position really change with temperature, or is something wrong with the inference?

**Answer**

The inference assumes that the overlayer and the grounded back contact share one Fermi level. Under the beam they need not. The light charges the overlayer, and in the cold the current that would discharge it is strongly suppressed. Your flux test does not exclude this.

### What the spectrum measures

Let $\Phi$ be the energy from the overlayer's Fermi level up to the conduction-band edge at the interface. I assume that the interface is pinned relative to the overlayer, so that $\Phi$ is unchanged by light. Let $q>0$ be the elementary charge, $E_g$ the gap, and $V$ the forward photovoltage between overlayer and back contact.

In n-type material the bands bend upward towards the interface. The field there sweeps photogenerated holes to the overlayer and electrons into the bulk. The overlayer becomes positive, so its electron levels, and those of the adjoining semiconductor, fall by $qV$ relative to ground. In the dark the valence-band edge lies $E_g-\Phi$ below the Fermi level; under the beam it lies $E_g-\Phi+qV$ below the grounded one. Subtracting this from $E_g$ gives the apparent barrier

$$\Phi_{\rm app}=\Phi-qV .$$

This supposes that the photoelectrons come from a depth over which the bands are nearly flat.

### The current that charges the overlayer

Let $F$ be the photon flux per area, $G$ the number of pairs collected per photon, and $Y$ the number of electrons emitted into vacuum per photon. Holes arriving and electrons leaving both make the overlayer positive, so

$$J_{\rm ph}=qF(G+Y)\qquad\text{(n-type)}.$$

In p-type material the overlayer collects electrons and becomes negative. Emission then opposes the charging, and $G+Y$ becomes $G-Y$. I take $G$ to be independent of $V$.

### The current that restores equilibrium

Let $\zeta$ be the energy of the bulk conduction-band edge above the bulk Fermi level. The band bending under the beam is

$$\psi=\Phi-\zeta-qV .$$

An electron of effective mass $m$ moving towards the metal crosses if $p_z^2/2m>\psi$. Such electrons lie at least $\zeta+\psi=\Phi_{\rm app}$ above the Fermi level. If $\Phi_{\rm app}\gg kT$, their occupation is $\exp[-(\zeta+p^2/2m)/kT]$. With two spin states per phase-space volume $h^3$, the current from semiconductor to metal is

$$J_{\rightarrow}=\frac{2q}{h^3}e^{-\zeta/kT}\int dp_x\,dp_y\,e^{-(p_x^2+p_y^2)/2mkT}\int_{\sqrt{2m\psi}}^{\infty}\frac{p_z}{m}\,e^{-p_z^2/2mkT}\,dp_z .$$

The transverse integral is $2\pi mkT$. In the last one, $p_z\,dp_z/m$ is the differential of $p_z^2/2m$, so it gives $kT e^{-\psi/kT}$. Hence

$$J_{\rightarrow}=A^*T^2e^{-(\Phi-qV)/kT},\qquad A^*=\frac{4\pi qmk^2}{h^3}.$$

Electrons going from metal to semiconductor face the barrier $\Phi$, which $V$ does not change. At $V=0$ in the dark the two flows cancel, so the reverse flow is $J_0=A^*T^2e^{-\Phi/kT}$. The net restoring current is $J_0(e^{qV/kT}-1)$.

### The balance

With no other current path, the steady state requires

$$J_{\rm ph}=J_0\left(e^{qV/kT}-1\right)\quad\Longrightarrow\quad qV=kT\ln\left(1+\frac{J_{\rm ph}}{J_0}\right).$$

To find the apparent barrier, multiply $e^{-\Phi/kT}$ by $e^{qV/kT}=1+J_{\rm ph}/J_0$:

$$e^{-\Phi_{\rm app}/kT}=e^{-\Phi/kT}+\frac{J_{\rm ph}}{A^*T^2}.$$

Both terms on the right are positive. Within this model, therefore, $\Phi_{\rm app}$ lies below $\Phi$ and also below

$$\Phi_c=kT\ln\frac{A^*T^2}{J_{\rm ph}} .$$

Since $J_{\rm ph}/J_0=e^{(\Phi-\Phi_c)/kT}$, there are two regimes. If $\Phi$ is several $kT$ below $\Phi_c$, then $qV\simeq kTe^{-(\Phi_c-\Phi)/kT}$ is small and the measurement is sound. If $\Phi$ is several $kT$ above $\Phi_c$, then $\Phi_{\rm app}\simeq\Phi_c$, and the reading no longer contains the barrier you want.

### Numbers for a GaAs contact

Take rough values: $m=0.067$ electron masses, relative permittivity 12.9, donor density $N=10^{16}$ cm$^{-3}$ and $\Phi=0.80$ eV, held fixed with temperature. Let $F=10^{13}$ cm$^{-2}$s$^{-1}$, $G=10$ and $Y=0.1$. Then $J_{\rm ph}=1.62\times10^{-5}$ A/cm$^2$ and $A^*=8.05$ A/(cm$^2$K$^2$). At 80 K, $kT=6.89$ meV and

$$\Phi_c=6.89\ \text{meV}\times\ln\frac{8.05\times80^2}{1.62\times10^{-5}}=6.89\ \text{meV}\times21.9=0.151\ \text{eV}.$$

The dark current $J_0$ is $2\times10^{-46}$ A/cm$^2$, so the contact is far inside the second regime. At fixed flux:

| $T$ (K) | $V$ (V) | $\Phi_{\rm app}$ (eV) |
|---|---|---|
| 300 | 0.166 | 0.634 |
| 200 | 0.391 | 0.409 |
| 120 | 0.565 | 0.235 |
| 80 | 0.649 | 0.151 |

At 80 K, true barriers of 0.60, 0.70, 0.80 and 0.90 eV all give 0.151 eV. Even 300 K is not safe for this barrier and flux.

The crossover is at $J_0=J_{\rm ph}$, or $e^{\Phi/kT}=A^*T^2/J_{\rm ph}$. Take the square root and set $x=\Phi/2kT$, so that $T=\Phi/2kx$:

$$xe^x=\frac{\Phi}{2k}\sqrt{\frac{A^*}{J_{\rm ph}}} .$$

The positive solution is the Lambert function $W_0$ of the right-hand side, and $T_\times=\Phi/2kx$. Here $T_\times=372$ K. The photovoltage there is $kT_\times\ln2/q=22$ mV; it falls to 10 mV at 387 K. These temperatures belong to the purely thermionic model. The tunnelling treated below lowers them to about 364 and 379 K, and tunnelling together with the image force to about 358 and 372 K.

### Why the usual warning signs mislead

**Temperature.** In the second regime, at constant $J_{\rm ph}$,

$$\frac{d\Phi_{\rm app}}{dT}=k\left[\ln\frac{A^*T^2}{J_{\rm ph}}+2\right],$$

where the 2 comes from differentiating $\ln T^2$. At 80 K this is 2.1 meV/K. It looks like a moving pinning position, although $\Phi$ was held fixed.

**Flux.** Tenfold attenuation raises $\Phi_{\rm app}$ by $kT\ln10=16$ meV at 80 K, while the photovoltage is 649 mV. Your small shift is what a large photovoltage predicts. Bringing $J_{\rm ph}$ down to $J_0$ would take about 41 decades of attenuation in this model. A small shift is therefore no evidence of a small photovoltage. For a large photovoltage limited by thermionic emission, the shift is close to $kT\ln10$ in each of many successive decades; where tunnelling carries the discharge current, it is larger. One decade alone does not settle the matter. At 80 K a shunted contact with a photovoltage of only 18 mV also shifts by 16 meV on the first tenfold attenuation, but by less than 2 meV on the next.

**Opposite doping.** If n- and p-type samples have the same pinning position in the gap, their true barriers add up to $E_g$. Take a p-type barrier of 0.70 eV, a rough Richardson mass of 0.5, and the same doping and flux. At 80 K its photovoltage is 0.535 V and its apparent barrier 0.165 eV. The apparent sum is 0.32 eV, against a true sum of 1.50 eV. Such a deficit is a strong warning, provided the two interfaces are otherwise alike.

### Nearly flat is not flat

For nondegenerate electrons $N=N_ce^{-\zeta/kT}$, with $N_c=2(2\pi mkT/h^2)^{3/2}$. Dividing the Richardson prefactor by $qN_c$ gives

$$\frac{A^*T^2}{qN_c}=\frac{2\pi m(kT)^2}{(2\pi mkT)^{3/2}}=\sqrt{\frac{kT}{2\pi m}}=\frac{\bar v}{4},\qquad \bar v=\sqrt{\frac{8kT}{\pi m}} .$$

In the second regime the remaining bending is therefore

$$\psi=\Phi_c-\zeta=kT\ln\frac{qN\bar v/4}{J_{\rm ph}} .$$

The numerator is the one-way thermal current of the bulk electrons, $8.6\times10^3$ A/cm$^2$ at 80 K. The bending falls from 0.788 eV in the dark to 0.139 eV in the light. Reaching flat bands would require a photocurrent equal to that thermal current, and before then the assumption of constant collection would need revision.

### Fast scans and dark intervals

The charge needed follows from Poisson's equation. Let $u$ be the local band bending divided by $kT$, and let $\varepsilon$ be the permittivity. With ionised donors and Boltzmann electrons,

$$u''=\frac{1-e^{-u}}{L^2},\qquad L^2=\frac{\varepsilon kT}{q^2N}.$$

Multiply by $u'$ and integrate from the neutral bulk, where $u=u'=0$:

$$\frac{u'^2}{2}=\frac{u-1+e^{-u}}{L^2}.$$

The interface field is $(kT/q)|u'|$. Multiplying by $\varepsilon$ and using $\varepsilon kT/q=qNL^2$ gives the depletion charge per area

$$\sigma=qNL\sqrt{2(U-1+e^{-U})},\qquad U=\psi/kT .$$

At 80 K the interface field falls from 0.047 to 0.019 MV/cm. The change in $\sigma$, divided by $J_{\rm ph}$, gives about 2 ms. Integrating the charging equation numerically gives 1.8 ms to come within $3kT/q$ of the final voltage, after about $2\times10^{10}$ photons/cm$^2$. A scan of a few seconds is not fast enough to catch the dark state.

Now block the beam. With differential capacitance $C$ per area and $qV\gg kT$, the voltage obeys $C\,dV/dt=-J_0e^{qV/kT}$. For constant $C$,

$$\frac{d}{dt}e^{-qV/kT}=\frac{qJ_0}{CkT}.$$

Integrate, multiply by $e^{qV(0)/kT}$ and use $J_0e^{qV(0)/kT}\simeq J_{\rm ph}$:

$$qV(t)=qV(0)-kT\ln\left(1+\frac{qJ_{\rm ph}t}{CkT}\right).$$

With $C=83$ nF/cm$^2$, the value under the beam, 0.52 V remains after one hour at 80 K. Integration with the changing capacitance also gives 0.52 V. This applies when thermionic emission is the only discharge path. Including the tunnelling treated below leaves 0.50 V, and a leak shortens the decay further.

### When the photovoltage is smaller

**A shunt.** Let the overlayer be connected to ground through a resistance-area product $r$. Then $J_{\rm ph}=J_0(e^{qV/kT}-1)+V/r$. The first term is not negative, so $V\le rJ_{\rm ph}$. In the example, $r=0.010\ \text{V}/J_{\rm ph}=618\ \Omega\,$cm$^2$ holds $V$ at 10 mV. A film that becomes continuous and touches a grounded clip could therefore bring the apparent barrier back to $\Phi$ with no change at the interface. This is why low temperature need not falsify the result.

**Tunnelling.** Model the barrier by the depletion parabola $\psi(1-x/W)^2$, with $W=\sqrt{2\varepsilon\psi/q^2N}$. For normal energy $E=a\psi$ above the bulk band edge, put $s=1-x/W$. The WKB exponent is

$$\theta=\frac{2W\sqrt{2m\psi}}{\hbar}\int_{\sqrt a}^{1}\sqrt{s^2-a}\,ds
=\frac{\psi}{E_{00}}\left[\sqrt{1-a}-a\ln\frac{1+\sqrt{1-a}}{\sqrt a}\right],$$

where

$$E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .$$

The prefactor follows from $W\sqrt{2m\psi}/\hbar=\psi/E_{00}$; the integral is half the bracket. Integrating the Fermi function over transverse energy gives $kT\ln[1+e^{-(\zeta+E)/kT}]$ for electrons from the semiconductor. For those from the metal, $\zeta$ is replaced by $\zeta+qV$. Thus

$$J=\frac{A^*T}{k}\int_0^\infty D(E)\ln\frac{1+e^{-(\zeta+E)/kT}}{1+e^{-(\zeta+qV+E)/kT}}\,dE,$$

with $D=e^{-\theta}$ below the top and $D=1$ above it. Solving $J=J_{\rm ph}$ numerically at 80 K, with $\Phi$ and the flux fixed, gives:

| $N$ (cm$^{-3}$) | $E_{00}$ (meV) | $V$ (V) | $\Phi_{\rm app}$ (eV) |
|---|---|---|---|
| $10^{16}$ | 2.0 | 0.63 | 0.17 |
| $10^{17}$ | 6.3 | 0.59 | 0.21 |
| $10^{18}$ | 20 | 0.26 | 0.54 |

At a given $\psi$ and $a$, $\theta$ varies as $N^{-1/2}$, so heavier doping opens a discharge path. The reading can then exceed the thermionic ceiling $\Phi_c$, but even at $10^{18}$ cm$^{-3}$ it is 0.26 eV below the true barrier in this model. That last value is sensitive to the parabolic band assumed inside the gap: multiplying $\kappa^2$, the squared decay constant, by $1-d/E_g$, where $d$ is the depth below the local band edge and $E_g=1.50$ eV, reduces it to about 0.19 eV. The two lower dopings change by only about 2 meV or less. The depletion parabola is itself rough at $10^{18}$ cm$^{-3}$, where the bulk Fermi level lies 54 meV above the band edge. A band profile from Poisson's equation with Fermi-Dirac electrons raises the two deficits from 0.26 and 0.19 eV to 0.28 and 0.23 eV, and moves the lower dopings by less than 3 meV. In the parabolic model, tenfold attenuation shifts the levels by 17, 20 and 48 meV for the three dopings, so a shift well above $kT\ln10$ does not rule out a photovoltage. For $N=10^{16}$ cm$^{-3}$, $E_{00}$ equals $kT$ near 23 K, so the thermionic formula should not be extrapolated to very low temperature. Even above that temperature it is only approximate. At this doping, in this model, electrons tunnelling below the barrier top carry 88% of the discharge current at 80 K and half of it at 300 K, which raises $\Phi_{\rm app}$ by 15 and 18 meV.

**Image force.** In an interface field $\mathcal E$ the barrier top is lowered by the minimum of $q\mathcal Ex+q^2/16\pi\varepsilon x$. The two terms are equal at the minimum, so the lowering is $\sqrt{q^3\mathcal E/4\pi\varepsilon}$. In the illuminated field at 80 K it is 15 meV. At fixed field this lowers $qV$, and raises $\Phi_{\rm app}$, by the same amount. It should not simply be added to the tunnelling correction, because both effects reshape transport near the same barrier top. For $N=10^{16}$ cm$^{-3}$, WKB through the image-lowered barrier raises $\Phi_{\rm app}$ by 23 meV at 80 K, against 30 meV for the sum of the separate corrections, and by 30 meV at 300 K, against 39 meV.

### How far to trust the example

The parameters are rough values for synchrotron work on GaAs. Flux and pair collection can differ greatly between experiments; each factor of ten in $J_{\rm ph}$ moves the 80 K thermionic reading by 16 meV. If the beam covers only part of an equipotential film, use the photocurrent averaged over the film. The real gap changes with temperature, so the subtraction must use its value at the temperature of the measurement. If $\Phi$ changes too, then in the second regime this alters $V$ but not the thermionic $\Phi_{\rm app}$.

Real contacts also break the assumption of a uniform barrier. Suppose that 1% of the area consists of large, independent patches with a barrier 0.10 eV lower. At 80 K they dominate $J_0$ and reduce $qV$ by $0.10\ \text{eV}-kT\ln100=0.07$ eV.

Other corrections are smaller here. Incomplete donor ionisation (67% in the 80 K bulk, for a hydrogenic donor 5.5 meV deep) changes $\zeta$ by about 3 meV but not the thermionic $\Phi_{\rm app}$. That percentage is only indicative: with a donor Bohr radius $a_B$ of 10 nm, $N^{1/3}a_B=0.22$ is close to the Mott value of about 0.25, where isolated donor levels cease to be a good description. The dark bands drop by 5 meV over a 1 nm escape depth. For a rough mobility of $10^4$ cm$^2$/Vs the mean free path is 82 nm, against 3.6 nm for a potential drop of $kT/q$ in the illuminated interface field, which supports thermionic rather than diffusion-limited transport.

### What to measure instead

Refer the core level to the overlayer's own Fermi edge, measured under the same illumination. If the overlayer is metallic and at one potential, its edge and the interface levels shift together, and the photovoltage cancels. In the 80 K thermionic example with $E_g=1.50$ eV, the valence-band edge appears 1.35 eV below the grounded Fermi level, and the overlayer's Fermi edge 0.65 eV below it. Their separation is 0.70 eV, so $\Phi=1.50-0.70=0.80$ eV, as it should be.

If the overlayer is too thin to show a metallic edge, or consists of clusters at different potentials, this correction is not available in that simple form. Then compare both doping types, follow the shift over several decades of flux, and warm the sample as far as the interface tolerates. Your 80 K reading alone cannot establish that the pinning position has changed.

Numerical values quoted here were computed with a short program.
